# Electron density of a free-electron metal beside an infinite wall

## Problem

A metal fills the half-space $x>0$. Its electrons have spin 1/2, do not interact, and are stopped by an infinite potential wall at $x=0$. The temperature is zero and the bulk Fermi wavenumber is $k_F$. The ions are replaced by a uniform positive background whose density equals the bulk electron density $n_0$ and which begins at a plane $x=d$. The electrons feel only the wall: the electrostatic potential of the resulting charge is not fed back into their motion.

1. Find the electron density $n(x)$.
2. Describe it close to the wall and far from it.
3. The metal carries no net surface charge. Where must the background begin?
4. Confirm the answer by counting electrons in a slab with two walls.
5. Evaluate the results for an aluminium surface, taking roughly $1.8\times10^{23}$ cm$^{-3}$ free electrons. What charge and field would appear if the background reached the wall?
6. Estimate the electrostatic potential step that the model leaves out.

## Hints

**For 1.** Motion along the surface is free, so first count the electrons that share one normal wavenumber $k$. Then add the densities of the standing waves.

**For 2.** Use the variable $u=2k_Fx$. Near $u=0$ the leading terms cancel, so expand $\sin u$ and $u\cos u$ to fifth order.

**For 3.** Integrate the missing density $n_0-n$. One integration by parts leads to $\int_0^\infty \sin u\,du/u=\pi/2$.

**For 4.** The allowed wavenumbers are $j\pi/L$, and $j=0$ is not among them.

**For 6.** Multiply Poisson's equation by $x$ and integrate.

## Solution

### 1. The density

Place a second wall at a large distance $L$ to normalise the states. The normal factor of each state is $\sqrt{2/L}\,\sin kx$ with $k=j\pi/L$, $j=1,2,\dots$ Negative $k$ gives the same state and is not counted again.

For a given $k$, the occupied in-plane wavevectors fill a circle of squared radius $k_F^2-k^2$. Each in-plane state takes an area $(2\pi)^2$ of wavevector space per unit surface area, and there are two spins, so the number of electrons per area is

$$N_2(k)=2\,\frac{\pi(k_F^2-k^2)}{(2\pi)^2}=\frac{k_F^2-k^2}{2\pi}.$$

The levels are spaced by $\pi/L$. For $L\to\infty$ at fixed $x$, the sum over $j$ becomes $(L/\pi)\int dk$, and

$$n(x)=\frac{2}{\pi}\int_0^{k_F}N_2(k)\sin^2(kx)\,dk .$$

Write $\sin^2 kx=\tfrac12(1-\cos 2kx)$. The constant part is the bulk density:

$$n_0=\frac1{2\pi^2}\int_0^{k_F}(k_F^2-k^2)\,dk=\frac1{2\pi^2}\,\frac{2k_F^3}{3}=\frac{k_F^3}{3\pi^2}.$$

The cosine part needs

$$I=\int_0^{k_F}(k_F^2-k^2)\cos 2kx\,dk .$$

Integrate by parts. The boundary term $(k_F^2-k^2)\sin(2kx)/(2x)$ vanishes at both ends, which leaves

$$I=\frac1x\int_0^{k_F}k\sin 2kx\,dk
=\frac1x\left[-\frac{k\cos 2kx}{2x}+\frac{\sin 2kx}{4x^2}\right]_0^{k_F}
=\frac{\sin u-u\cos u}{4x^3},$$

with $u=2k_Fx$. Since $x^3=u^3/(8k_F^3)$, this is $I=2k_F^3(\sin u-u\cos u)/u^3$. Dividing by $2\pi^2$ gives $3n_0(\sin u-u\cos u)/u^3$, so

$$\boxed{\,n(x)=n_0\left[1-3\,\frac{\sin u-u\cos u}{u^3}\right],\qquad u=2k_Fx\,}$$

### 2. Close to the wall and far from it

For small $u$,

$$\sin u-u\cos u=\left(u-\frac{u^3}{6}+\frac{u^5}{120}\right)-\left(u-\frac{u^3}{2}+\frac{u^5}{24}\right)+\dots=\frac{u^3}{3}-\frac{u^5}{30}+\dots$$

The 1 in the bracket cancels and

$$\frac{n}{n_0}\approx\frac{u^2}{10}=\frac25(k_Fx)^2 .$$

The density starts quadratically because every wavefunction vanishes linearly at the wall.

Far inside, the term with $u\cos u$ dominates:

$$\frac{n}{n_0}-1\approx\frac{3\cos u}{u^2}.$$

These oscillations have period $\pi/k_F$ in $x$. They come from the sharp upper limit of the $k$ integral, that is, from the Fermi surface. They decay as $1/x^2$, fast enough for the total missing charge to converge.

### 3. The neutral position of the background

The number of electrons missing per area, compared with a density $n_0$ that runs right up to the wall, is

$$M=\int_0^\infty(n_0-n)\,dx=\frac{3n_0}{2k_F}\int_0^\infty\frac{\sin u-u\cos u}{u^3}\,du,$$

where $dx=du/(2k_F)$. The derivative of $\sin u-u\cos u$ is $u\sin u$, so integration by parts up to a finite $U$ gives

$$\int_0^U\frac{\sin u-u\cos u}{u^3}\,du=-\frac{\sin U-U\cos U}{2U^2}+\frac12\int_0^U\frac{\sin u}{u}\,du .$$

The lower boundary term is zero, because $(u^3/3)/(2u^2)\to0$. As $U\to\infty$ the upper one vanishes as $1/U$ and the last integral tends to $\pi/2$. The result is $\pi/4$, and

$$M=\frac{3n_0}{2k_F}\,\frac{\pi}{4}=\frac{3\pi}{8k_F}\,n_0=\frac{k_F^2}{8\pi}.$$

Now count the charge up to a large depth $X$. The electrons number $n_0X-M$ per area and the background supplies $n_0(X-d)$. Equality requires $n_0d=M$:

$$\boxed{\,d=\frac{3\pi}{8k_F}\,}$$

Since $d$ is positive, the background begins inside the electron region, and the wall lies a distance $d$ outside the background edge. The wall thins out the electrons next to it, so they need extra room beyond the background to keep the total balanced. If the surface carried a net charge, $d$ would differ.

Integrating the density numerically from the wall to $k_Fx=100$ gives $k_Fd=1.17813$, against $3\pi/8=1.17810$. The part left out beyond the cut is about $\tfrac32\sin U/U^2$ with $U=200$, which is $-3\times10^{-5}$, so the truncated integral lies above the exact value by that amount.

### 4. Counting in a slab

Let the slab have width $L$ and the same $k_F$, and set $h=\pi/L$. The highest occupied level is $j=J$, with $J=k_F/h-f$ and $0\le f<1$. The number of electrons per area is

$$N=\frac1{2\pi}\sum_{j=1}^{J}(k_F^2-h^2j^2)=\frac1{2\pi}\left[k_F^2J-h^2\left(\frac{J^3}{3}+\frac{J^2}{2}+\frac J6\right)\right].$$

Insert $J$ and collect powers of $h$. The terms in $k_F^2f$ cancel: the first term gives $-k_F^2f$ and the cubic one $+k_F^2f$. What remains is

$$N=\frac1{2\pi}\left[\frac{2k_F^3}{3h}-\frac{k_F^2}{2}+O(h)\right]=n_0L-\frac{k_F^2}{4\pi}+O(1/L).$$

Two walls therefore cost $k_F^2/(4\pi)=2M$, and the neutral background has width $L-2d$ for large $L$. The origin of the loss is visible here. Replacing the sum by an integral would credit half of a level $j=0$, which would hold $N_2(0)=k_F^2/(2\pi)$ electrons per area. That level does not exist, because its wavefunction is zero. Half of $N_2(0)$, shared between two walls, is $N_2(0)/4=M$ for each.

### 5. Numbers for aluminium

The rough density $1.8\times10^{23}$ cm$^{-3}$ is 180 nm$^{-3}$, so

$$k_F=(3\pi^2\times180)^{1/3}\ \text{nm}^{-1}=17.47\ \text{nm}^{-1},\qquad E_F=\frac{\hbar^2k_F^2}{2m}=11.6\ \text{eV},$$

$$d=\frac{1.178}{17.47\ \text{nm}^{-1}}=0.067\ \text{nm}\quad(0.67\ \text{Å}).$$

At the background edge $u=3\pi/4$ and the density is $0.46\,n_0$. At 0.10 nm from the wall it has reached $0.79\,n_0$. It overshoots to a first maximum of $1.09\,n_0$ at 0.165 nm, and at 0.30 nm it is about 1% below $n_0$, still oscillating with an amplitude $3/u^2$ of nearly 3%.

If the background reached the wall, the uncompensated positive charge would be

$$M=\frac{(17.47)^2}{8\pi}\ \text{nm}^{-2}=12.1\ \text{nm}^{-2},$$

or 195 μC/cm². With no field deep in the metal, Gauss's law puts the whole flux outside, where the field would be $eM/\varepsilon_0\approx2200$ MV/cm. A shift of the background by less than a tenth of a nanometre thus decides between a neutral surface and an enormous field. No real surface could hold this field: it is roughly ten times the field that pulls aluminium atoms off the metal. The number measures the error made by misplacing the background, not a state that can be reached.

### 6. The electrostatic step left out

A neutral surface can still carry a dipole layer. Let $V(x)$ be the electrostatic potential energy of an electron and $n_+$ the background density. Poisson's equation reads $V''=(e^2/\varepsilon_0)(n_+-n)$. Multiply by $x$ and integrate by parts. The term $xV'$ vanishes at infinity, because neutrality makes $V'$ decay as $1/x^2$. Hence

$$V(0)-V(\infty)=\int_0^\infty xV''\,dx=-\frac{e^2}{\varepsilon_0}\int_0^\infty x\,(n-n_+)\,dx .$$

Split $n-n_+=(n-n_0)+(n_0-n_+)$. The second part equals $n_0$ for $x<d$ and contributes $n_0d^2/2$. The first contributes

$$-\frac{3n_0}{4k_F^2}\int_0^\infty\frac{\sin u-u\cos u}{u^2}\,du=-\frac{3n_0}{4k_F^2},$$

because the integrand is $-\frac{d}{du}\left(\frac{\sin u}{u}\right)$ and the integral is therefore 1. In total,

$$\int_0^\infty x\,(n-n_+)\,dx=\frac{n_0}{k_F^2}\left(\frac{9\pi^2}{128}-\frac34\right)=-0.056\,\frac{n_0}{k_F^2}.$$

The negative sign means that electrons are displaced outwards relative to the background. The potential energy is then higher at the wall than in the bulk, for aluminium by 0.60 eV, or 5% of $E_F$. This is the step produced by the hard-wall density, not an estimate for a real aluminium surface. With the finite 4.2 eV barrier of Variation 1, electrons spill past the step, the integral then runs over all $x$, and the step between the distant vacuum and the bulk is about 1.8 eV. Neither number lets the density respond to the potential. A self-consistent calculation for the same uniform background, with local-density exchange and correlation, gives a step of about 6 eV, so both fixed-barrier values are far too small.

## Variation 1: a wall of finite height

*Replace the wall by a potential step of height $\hbar^2k_0^2/(2m)$, with $k_0>k_F$. Where is the step relative to the neutral background edge?*

Inside, the wave is $\sin(kx+\delta)$. Outside it is $\sin\delta\;e^{\kappa x}$ with $\kappa^2=k_0^2-k^2$. Continuity of the slope requires $k\cos\delta=\kappa\sin\delta$, hence $\sin\delta=k/k_0$ and $\cos\delta=\kappa/k_0$.

The excess electrons inside, up to depth $X$, number

$$-\frac1\pi\int_0^{k_F}N_2\,\frac{\sin(2kX+2\delta)-\sin2\delta}{2k}\,dk .$$

As $X\to\infty$, the rapidly oscillating term contributes only through $k\to0$, where $\int_0^{k_F} g(k)\sin(2kX)\,dk/k\to\tfrac{\pi}{2}g(0)$ for smooth $g$. It yields $-N_2(0)/4$, the hard-wall loss. The tail outside adds $\frac1\pi\int N_2\sin^2\delta\,dk/\kappa$. The two $\delta$-dependent terms combine to

$$\frac{\sin2\delta}{2k}+\frac{\sin^2\delta}{\kappa}=\frac{\kappa}{k_0^2}+\frac{k^2}{k_0^2\kappa}=\frac1\kappa=\frac{d\delta}{dk}.$$

Neutrality gives $n_0d=N_2(0)/4-\frac1\pi\int N_2\,\delta'\,dk$. Integrate by parts with $N_2(k_F)=0$, $\delta(0)=0$ and $N_2'=-k/\pi$, then divide by $n_0$:

$$d=\frac{3\pi}{8k_F}-\frac{3}{k_F^3}\int_0^{k_F}k\arcsin\frac{k}{k_0}\,dk .$$

With $b=k_F/k_0$ the integral is elementary:

$$k_Fd=\frac{3\pi}{8}-\frac{3}{4b^2}\left[(2b^2-1)\arcsin b+b\sqrt{1-b^2}\right].$$

For a high step $\arcsin(k/k_0)\approx k/k_0$ and $d\approx3\pi/(8k_F)-1/k_0$: the electrons behave as if a hard wall stood one penetration depth $1/k_0$ further out. For $b\to1$, a vanishing work function, the bracket tends to $\pi/2$ and $d\to0$.

**Comparison with real aluminium.** A rough work function of 4.2 eV gives $b=\sqrt{11.62/15.82}=0.857$ and $d=0.013$ nm, five times less than the hard-wall value. The infinite wall is therefore a poor quantitative model here. The approach to it is slow, since the correction $1/k_0$ falls only as the inverse square root of the step height. At fixed bulk density, barriers of 42, 420 and 4200 eV above $E_F$ give 0.040, 0.058 and 0.064 nm, against 0.067 nm for the hard wall. The 4.2 eV barrier belongs to a clean surface facing vacuum. Within this step model, which uses the free-electron mass on both sides, a lower barrier reduces $d$ further. This trend cannot be carried over directly to an interface with silicon or silicon dioxide: the barrier is lower there, but the effective mass inside it also differs from the free mass, and a light mass can raise $d$ instead. The uniform background is also coarse: the mean atomic spacing, 0.255 nm for three free electrons per atom, is 3.8 times the hard-wall $d$. Exchange and correlation are absent throughout.

## Variation 2: a warm metal

*Keep the hard wall and the bulk density, but let the temperature be $T$ with $k_BT\ll E_F$. How does $d$ change?*

The loss per wall is still $N_2(0)/4$, now with a thermal $N_2$. In two dimensions the density of states per area is the constant $m/(\pi\hbar^2)$, both spins included, so

$$N_2(0)=\frac{m}{\pi\hbar^2}\int_0^\infty\frac{d\varepsilon}{e^{(\varepsilon-\mu)/k_BT}+1}=\frac{mk_BT}{\pi\hbar^2}\ln\left(1+e^{\mu/k_BT}\right)\approx\frac{m\mu}{\pi\hbar^2},$$

with an exponentially small error. At fixed $n_0$, therefore, $d$ is proportional to the chemical potential $\mu$. The bulk density fixes $\mu$ through the Sommerfeld expansion,

$$\mu^{3/2}\left[1+\frac{\pi^2}{8}\left(\frac{k_BT}{\mu}\right)^2\right]=E_F^{3/2}\quad\Rightarrow\quad\mu\approx E_F\left[1-\frac{\pi^2}{12}\left(\frac{k_BT}{E_F}\right)^2\right],$$

and so

$$d(T)\approx\frac{3\pi}{8k_F}\left[1-\frac{\pi^2}{12}\left(\frac{k_BT}{E_F}\right)^2\right],$$

where $k_F$ still stands for $(3\pi^2n_0)^{1/3}$. At $k_BT=0.05\,E_F$ the formula gives a relative change of $-0.0021$, and direct integration of the warm density gives the same. For aluminium at 350 K, $k_BT=0.030$ eV and the relative change at fixed density is $-5.5\times10^{-6}$, negligible beside the effect of the finite barrier. In the real metal thermal expansion also lowers $n_0$. Between room temperature and 350 K this raises $d$ by about one part in a thousand, far more than the electronic term. The numerical output lists the remaining values.

## Table of computed values

```
TESTS (lengths in units of 1/kF)
d from real-space integration     = 1.17813
d from 3 pi/8                     = 1.17810
relative d shift at kT = 0.05 EF  = -0.00206
dipole moment coefficient, direct = -0.0562
dipole moment coefficient, formula= -0.0560
INPUTS (rough values, aluminium facing vacuum)
electron density                  = 1.80e+23 cm^-3
free electrons per atom           = 3
work function                     = 4.2 eV
temperature of use                = 350 K
HARD-WALL RESULTS
Fermi wavenumber kF               = 17.468 nm^-1
Fermi energy EF                   = 11.62 eV
wall to background edge d         = 0.0674 nm
the same d                        = 0.674 angstrom
n/n0 at the background edge       = 0.4557
first density maximum at x        = 0.1650 nm
n/n0 at the first maximum         = 1.0862
n/n0 at x = 0.02 nm              = 0.0480
n/n0 at x = 0.05 nm              = 0.2737
n/n0 at x = 0.10 nm              = 0.7935
n/n0 at x = 0.20 nm              = 1.0412
n/n0 at x = 0.30 nm              = 0.9888
IF THE BACKGROUND REACHED THE WALL
missing electrons per area        = 12.14 nm^-2
surface charge                    = 194.5 uC/cm2
field outside (bulk field zero)   = 2197 MV/cm
NEGLECTED EFFECTS
kF/k0 for the real work function  = 0.8571
d for the real work function      = 0.0134 nm
hard-wall d / finite-step d       = 5.03
d for barrier     42 eV above EF  = 0.0402 nm
d for barrier    420 eV above EF  = 0.0580 nm
d for barrier   4200 eV above EF  = 0.0644 nm
electrostatic step not fed back   = 0.598 eV
electrostatic step / EF           = 0.0515
thermal energy kT                 = 0.0302 eV
relative thermal shift of d       = -5.54e-06
atomic spacing (atom density^-1/3)= 0.255 nm
atomic spacing / hard-wall d      = 3.79
```
